ZERO-RANGE WAVEFUNCTION OF A DEEP LEVEL

Setup

- H = H₀ + V, bound state at energy E in the gap: (E − H₀)ψ = Vψ, hence ψ = G₀(E)Vψ with G₀(E) = (E − H₀)⁻¹.
- Project on the Bloch state |nk⟩ of energy εₙ(k):
  cₙ(k) = ⟨nk|V|ψ⟩ / (E − εₙ(k)).
  Band n has weight Wₙ = Σₖ |cₙ(k)|², with Σₙ Wₙ = 1. If ⟨nk|V|ψ⟩ is the same for all states, cₙ(k) ∝ 1/(E − εₙ(k)).
- Model of an O electron trap in ZnTe: one isotropic parabolic band, ε(k) = ħ²k²/2m*, continued to all k; E = −Eb; ψ(r) is the envelope. Assumed parameters: m* = 0.1 mₑ, Eb = 0.4 eV.
- Contact potential: Vψ = −g δ(r), g constant. With κ = √(2m*Eb)/ħ,
  E − ε(k) = −(ħ²/2m*)(k² + κ²),
  so ψ(k) ∝ 1/(k² + κ²) and ψ(r) = A exp(−κr)/r.
- Here κ = 1.02 nm⁻¹. Wanted: A and the mean radius ⟨r⟩.

WRONG ATTEMPT

(W1) 1 = ∫ |ψ|² dr.
(W2) The integrand diverges as 1/r² at r = 0, so start at an assumed cut-off r₀ = 0.1 nm. With x = 2κr₀ and Jₚ(x) = ∫₁^∞ exp(−xt)/tᵖ dt:
  A² = r₀/J₂(x).
(W3) ⟨r⟩ = ∫ r|ψ|² dr = r₀ J₁(x)/J₂(x) = 0.212 nm. (Wrong.)

Symptom

- Units: A² comes out as a length. |ψ|² is a probability per volume, so A² must be an inverse length.
- Cut-off: r₀/2 in place of r₀ gives 0.125 nm. For r₀ → 0,
  √x J₁(x) = √x ∫ₓ^∞ exp(−s)/s ds ≤ ∫₀^∞ exp(−s)/√s ds = √π,
  so xJ₁ → 0 and J₂ = exp(−x) − xJ₁ → 1. Then ⟨r⟩ → 0 for every κ: the decay length 1/κ has dropped out.

Faulty line

W1. The shell from r to r + dr has volume 4πr² dr, so its probability is 4πr²|ψ|² dr. W3 repeats the omission.

Mended derivation

- Norm: 1 = 4πA² ∫₀^∞ exp(−2κr) dr = 2πA²/κ. The factor r² cancels the divergence, and no cut-off is needed.
  A = √(κ/2π), ψ(r) = √(κ/2π) exp(−κr)/r.
- Mean radius: ⟨r⟩ = 4πA² ∫₀^∞ r exp(−2κr) dr = πA²/κ² = 1/(2κ).
- Fourier transform with prefactor (2π)^(−3/2):
  ψ(k) = (2π)^(−3/2) · 4πA/(k² + κ²),
  |ψ(k)|² = κ / [π²(k² + κ²)²].
  With the measure 4πk² dk this integrates to 1, the whole weight of the single band. The part with k < κ is 1/2 − 1/π = 0.182.

Size of the error

- Right: ⟨r⟩ = 0.488 nm. Wrong: 0.212 nm, which is 0.434 of the right value.
- The cut-off does not cause the shortfall: with the same r₀ and the right measure, ⟨r⟩ = r₀ + 1/(2κ) = 0.588 nm.
- These lengths belong to the model with its assumed m*, Eb and r₀.